# Surface Core-Level Shifts and Segregation Energies of Z+1 Impurities

**Q.** Core electrons hardly take part in bonding. What exactly is shifted at a surface, and relative to what?

**A.** Consider a metal made of atoms with nuclear charge \(Z\). Choose one core level, say 1s, and one atom at site \(i\). Let \(E_0\) be the ground-state energy of the neutral metal. Let \(E_i^{*,+}\) be the lowest energy with a hole in that core level at site \(i\) and the electron removed from the sample. The binding energy relative to vacuum is
\[
E_B^{\rm vac}(i)=E_i^{*,+}-E_0 .
\]
Counted from the Fermi level it is smaller by the work function \(\phi\):
\[
E_B(i)=E_B^{\rm vac}(i)-\phi .
\]
The surface core-level shift compares a surface site \(s\) with a bulk site \(b\):
\[
\Delta=E_B(s)-E_B(b).
\]
A positive \(\Delta\) means that the surface atom holds its core electron more strongly.

Two assumptions enter here. The hole lives long enough to have a defined energy, and the valence electrons reach their lowest state around it. The nuclei, however, stay where they were in the host, because the energy wanted is the vertical one.

**Q.** The final state has lost an electron. A segregation energy compares neutral solids. How can the two be related?

**A.** Return the electron to the metal. Let \(E_i^*\) be the lowest energy of the neutral metal with the core hole at \(i\). Far from the hole a large metal is unchanged, so an added electron enters at the chemical potential of the clean metal. The hole is one local defect, and its effect on that potential vanishes as the sample grows, as does the energy of charging the sample. Bringing the electron in from vacuum therefore releases \(\phi\):
\[
E_i^{*,+}-E_i^*=\phi .
\]
Insert this in the definition:
\[
E_B(i)=E_i^*+\phi-E_0-\phi=E_i^*-E_0 .
\]
Both energies now belong to neutral systems. The core has lost one electron and the valence states have gained one.

**Q.** You claim that the screening electron costs the same at both sites. An attractive hole shifts the levels, and it shifts them differently at a surface. Can this be checked?

**A.** It can be checked in a model without electron repulsion. Such a model tests the role of the electron reservoir, though not the screening itself.

Take a half-filled chain with hopping \(t=1\) and Fermi level zero. A core hole at site \(i\) adds the potential \(-W\) there. With levels \(\varepsilon_k\) before and \(\varepsilon_k^*\) after, and two spins, the grand potential at zero temperature is
\[
\Omega=2\sum_k\min(\varepsilon_k,0)=\sum_k(\varepsilon_k-|\varepsilon_k|).
\]
The trace changes by \(-W\), so
\[
\delta\Omega_i=-W-\sum_k\left(|\varepsilon_k^*|-|\varepsilon_k|\right).
\]
The absolute values follow from
\[
\int_{-\infty}^{\infty}dy\,\ln\frac{y^2+a^2}{y^2+b^2}=2\pi(|a|-|b|).
\]
Let \(G_{ii}\) be the clean Green function at site \(i\). Since the perturbation acts on one site,
\[
\frac{\det(iy-H^*)}{\det(iy-H)}=1+WG_{ii}(iy),
\]
and the squared modulus of the left side is \(\prod_k(y^2+\varepsilon_k^{*2})/(y^2+\varepsilon_k^2)\). The clean levels come in pairs \(\pm\varepsilon\) with equal weight on each site. Hence \(G_{ii}(iy)=-ig_i(y)\) with real \(g_i\), and the squared modulus is \(1+W^2g_i^2\). The integrand is even in \(y\), which gives
\[
\delta\Omega_i=-W-\frac1\pi\int_0^\infty dy\,\ln(1+W^2g_i^2).
\]

For the end of a half-infinite chain, removing the end site leaves the same chain. Thus \(G=1/(iy-G)\), or \(g=1/(y+g)\), whose positive root is
\[
g_{\rm end}=\frac{\sqrt{y^2+4}-y}{2}.
\]
A bulk site has two such neighbours:
\[
g_{\rm bulk}=\frac1{y+2g_{\rm end}}=\frac1{\sqrt{y^2+4}} .
\]
For \(W=2t\), the difference \(\delta\Omega_{\rm end}-\delta\Omega_{\rm bulk}\) is \(-0.2970\,t\).

Finite chains can be compared with this value. With 50 sites the shift between end and middle is \(-0.289\,t\) without the screening electron and \(-0.301\,t\) with it. With 800 sites the values are \(-0.2966\,t\) and \(-0.2974\,t\). The two definitions approach the same limit, because the levels that receive the extra electron at the two sites both approach the Fermi level.

**Q.** Now let me see the Born-Haber cycle. I want to know where every electron goes.

**A.** The cycle replaces the direct creation of the hole by four steps through free atoms. Let \(E_{\rm vac,i}\) be the energy of the metal with site \(i\) empty, \(E_{\rm at}\) the energy of a free atom, and \(Z^*\) the neutral atom with a core hole.

1. Take the neutral atom \(Z\) out of site \(i\). The cost is
\[
R_i(Z)=E_{\rm vac,i}+E_{\rm at}(Z)-E_0 .
\]

2. Remove a core electron from the free atom and leave it at rest in vacuum. The cost is
\[
I_c=E_{\rm at}(Z^{*+})-E_{\rm at}(Z).
\]

3. Let the ion capture that electron in its valence shell. The cost is \(-I_v(Z^*)\), where
\[
I_v(Z^*)=E_{\rm at}(Z^{*+})-E_{\rm at}(Z^*).
\]

4. Put the neutral atom \(Z^*\) into the vacancy. The cost is \(-R_i(Z^*)\), where
\[
R_i(Z^*)=E_{\rm vac,i}+E_{\rm at}(Z^*)-E_i^* .
\]

The electron freed in step 2 returns in step 3. The metal is neutral at the start, with the vacancy, and at the end. The sum is
\[
E_B(i)=I_c-I_v(Z^*)+R_i(Z)-R_i(Z^*).
\]
To verify it, write out the removal energies:
\[
R_i(Z)-R_i(Z^*)=E_i^*-E_0+E_{\rm at}(Z)-E_{\rm at}(Z^*).
\]
The vacancy energy has cancelled, since both atoms use the same vacancy with the same frozen surroundings. The atomic steps give
\[
I_c-I_v(Z^*)=E_{\rm at}(Z^*)-E_{\rm at}(Z),
\]
and adding the two lines returns \(E_i^*-E_0\).

**Q.** Then the cycle has returned what you put in. What has been gained?

**A.** No approximation has been made yet, so an identity is what should come out. The cycle separates quantities of the free atom from quantities of the site. In the difference between two sites \(I_c\) and \(I_v\) disappear:
\[
\Delta=[R_s(Z)-R_s(Z^*)]-[R_b(Z)-R_b(Z^*)]=E_s^*-E_b^* .
\]
The shift is therefore the energy needed to move the atom \(Z^*\) from a bulk site to a surface site, in exchange for an ordinary host atom. This is a segregation energy, but of an atom with a core hole.

**Q.** Nobody can dissolve such an atom in a metal. Why may it be replaced by the next element?

**A.** Let the closed core of \(Z\) hold \(n_c\) electrons. Seen from outside, the core of \(Z^*\) has charge \(Z-(n_c-1)\), and the core of \(Z+1\) has charge \((Z+1)-n_c\). These are equal, and so are the numbers of valence electrons. Inside the core the two atoms differ.

To keep the difference in view, let \(E_i(Z+1)\) be the energy of the metal with one \(Z+1\) atom at site \(i\), and define
\[
C_i=E_i^*-E_i(Z+1).
\]
This constant is large, since the two atoms have different nuclei and different core energies. Its size does no harm. With
\[
E_{\rm seg}=E_s(Z+1)-E_b(Z+1),
\]
subtraction gives
\[
\boxed{\Delta=E_{\rm seg}+C_s-C_b .}
\]
The equivalent-core approximation is \(C_s\approx C_b\), and then \(\Delta\approx E_{\rm seg}\). Within this approximation, a positive shift means that the \(Z+1\) impurity prefers the bulk, and a negative one that it prefers the surface.

**Q.** You have moved the whole difficulty into \(C_s-C_b\). Why should it be small?

**A.** A simple estimate shows what controls it. Give both atoms the same frozen core orbitals, keep only electrostatic forces, and work to first order. Relative to \(Z+1\), the atom \(Z^*\) lacks one unit of nuclear charge and one core electron with spherical density \(\rho_c\). The potential energy of a valence electron then differs by
\[
\delta V(r)=\frac1r-\int\frac{\rho_c(r')}{|\mathbf r-\mathbf r'|}\,d^3r' .
\]
The part of a spherical cloud inside \(r\) acts as a point charge at the centre, and a shell at \(r'>r\) contributes its charge divided by \(r'\). Because \(\rho_c\) integrates to one,
\[
\delta V(r)=\int_r^\infty4\pi r'^2\rho_c(r')\left(\frac1r-\frac1{r'}\right)dr'\ge0 .
\]
This vanishes outside the core orbital. With valence density \(n_i\) around site \(i\),
\[
C_i\approx C_0+\int\delta V(r)\,n_i(\mathbf r)\,d^3r ,
\]
where \(C_0\) is the same at every site. Within this estimate \(C_i\) varies only through the valence density that penetrates the core. A compact core helps, and a core that overlaps strongly with the valence shell does not.

Free atoms supply a scale for the variation. Removing one valence electron from each atom changes \(C\) by
\[
C_{\rm atom}-C_{\rm ion}=I_1(Z+1)-I_v(Z^*),
\]
as follows on inserting the definitions, with \(I_1\) the first ionization energy. Two neutral sites should differ by less than a whole valence electron, so I expect \(|C_s-C_b|\) to lie below this value. That is an estimate and not a strict bound.

**Q.** Show me numbers, with a real core hole on one side.

**A.** Take linear Na\(_3\) with spacing 6 bohr, which has an inner site and two outer sites. It is no model of a sodium surface, but it tests the replacement of cores. A Na atom with a 1s hole is compared with Mg at the same site.

The level of theory is all-electron, nonrelativistic, spin-unpolarized LDA with Slater exchange and VWN correlation, in a small Gaussian basis of s and p functions, with occupations smeared by a temperature of 0.001 Ha. The basis is not converged. For a free Na atom, a larger set of s and p functions lowers the energy of the neutral core-hole state above the ground state from 39.5105 to 39.4755 Ha, so the basis alone puts an error of a few hundredths of a hartree into the absolute binding energies below. The neglect of spin polarization matters more for them: allowing it lowers this atomic energy by about 0.4 Ha, so the absolute values are not to be compared with experiment. The differences between the sites of Na\(_3\) are much less affected. Spin polarization raises the shift by about 0.0002 Ha and leaves the segregation energy unchanged. A larger basis with d functions lowers both the Na\(_3\) shift and its segregation energy by 0.0004 to 0.0005 Ha, while their difference stays the same to 0.0001 Ha. The atomic scale given next drops by about 0.0002 Ha in a much larger set of s and p functions. The geometry is chosen, not optimized. Spin polarization, relativity, and exchange and correlation beyond LDA are left out.

The atomic scale comes first:
\[
I_1({\rm Mg})-I_v({\rm Na}^*)=0.2969-0.2894=0.0075\ \text{Ha}.
\]
The direct binding energies are 39.5200 Ha at the outer site and 39.5150 Ha at the inner site, so
\[
\Delta=39.5200-39.5150=0.0050\ \text{Ha},
\]
or 0.135 eV from the unrounded energies. For Mg the energies are \(-521.2347\) Ha outside and \(-521.2363\) Ha inside:
\[
E_{\rm seg}=-521.2347+521.2363=0.0016\ \text{Ha},
\]
or 0.042 eV.

**Q.** That is a failure. The segregation energy misses two thirds of the shift.

**A.** In relative terms it is: the error is 68 % of the shift. The constants account for it:
\[
C_{\rm outer}-C_{\rm inner}=77.0494-77.0460=0.0034\ \text{Ha}.
\]
This lies below the atomic scale of 0.0075 Ha, as expected, but the shift itself is only about one and a half times the error. The sign is right and the magnitude is not. The approximation has an absolute error set by the core, and it is useful when the shift is large on that scale.

By the estimate above, the inner atom should have less valence density inside its core. This is borne out. With the Mg 1s orbital as \(\rho_c\) and the valence densities of the two Mg-substituted molecules, in a basis with d functions, the integral of \(\delta V\,n_i\) is larger at the outer site by 0.0032 Ha, close to the actual 0.0034 Ha. For the free atom against its ion the same estimate gives 0.008 Ha, against an actual value of about 0.007 Ha.

**Q.** Does it ever work, then? Choose a case with a larger shift.

**A.** Let the outer site lose all its neighbours. Compare a detached Na atom with an atom bound in Na\(_2\), at the same spacing and level of theory. Both arrangements contain one free atom and one dimer, each neutral. The screening electron therefore sits on the atom with the hole or in its dimer, so this is not the photoemission energy of a free atom.

With Mg in place of the core-ionized atom, the segregation energy is
\[
E_{\rm seg}=[E({\rm Mg})+E({\rm Na_2})]-[E({\rm Na})+E({\rm MgNa})].
\]
Subtract the same three free-atom energies from both brackets. What remains is the energy of each dimer relative to its free atoms:
\[
E_{\rm seg}=-0.0467-(-0.0118)=-0.0348\ \text{Ha},
\]
where the last digit follows from the unrounded energies. In eV this is \(-0.948\). The reference atoms are spin-unpolarized, so these dimer energies are not measurable dissociation energies. The segregation energy is affected too: with spin polarization and a larger basis with d functions it is about \(-0.022\) Ha, of the same sign but more than a third smaller. The comparison that follows is between two unpolarized calculations in the same basis.

The direct calculation with the hole gives \(\Delta=-0.0331\) Ha, or \(-0.901\) eV. The difference is
\[
\Delta-E_{\rm seg}=-0.0331+0.0348=0.0017\ \text{Ha},
\]
about 5 % of the shift. With spin polarization the shift shrinks to about \(-0.020\) Ha, and the error becomes 6 % or 12 % of it, for antiparallel or parallel core and valence spins in the dimer. Again it equals the change of \(C\), from 77.0485 Ha in the dimer to 77.0503 Ha in the free atom, within rounding.

The sign has a plain meaning. Mg binds to Na more weakly than Na does, so the lower energy is reached with Mg detached and Na\(_2\) intact. The atom with the core hole behaves in the same way, and creating the hole costs less on the detached atom.

**Q.** Could the cycle also give the binding energy itself, and not only the shift?

**A.** Yes, but this asks more of the approximation. Replace \(I_v(Z^*)\) by \(I_1(Z+1)\), and \(E_i^*-E_{\rm at}(Z^*)\) by \(E_i(Z+1)-E_{\rm at}(Z+1)\). The cycle becomes
\[
E_B(i)\approx I_c-I_1(Z+1)+E_{\rm sol,i},
\]
with the solution energy
\[
E_{\rm sol,i}=E_i(Z+1)+E_{\rm at}(Z)-E_0-E_{\rm at}(Z+1).
\]
To find the error, write out the right side. The neutral-atom energies cancel, leaving
\[
E_{\rm at}(Z^{*+})-E_{\rm at}((Z+1)^+)+E_i(Z+1)-E_0 .
\]
The first two terms are \(C_{\rm ion}\). The direct value is \(C_i+E_i(Z+1)-E_0\), so the error is \(C_i-C_{\rm ion}\). The constant at the site must now match that of the free ion.

For the inner site of Na\(_3\),
\[
E_B\approx39.7999-0.2969+0.0088=39.5118\ \text{Ha},
\]
against 39.5150 Ha directly. The error of 0.0033 Ha, from unrounded values, is under 0.01 % of the binding energy, yet it is comparable with the shift between the sites. At the outer site the cycle gives 39.5133 Ha against 39.5200 Ha directly, an error of 0.0067 Ha that is twice as large and exceeds the shift. Close agreement with the direct binding energy does not guarantee a good shift.

**Q.** Would it not be simpler to read the shift from the core eigenvalues of the ground state?

**A.** That gives one part of it. In Kohn-Sham theory let \(x\) electrons be moved from the core level to the highest occupied level. The derivative of the energy with respect to an occupation is the eigenvalue of that orbital. Changes of the orbitals do not contribute at first order, because the energy is stationary under them at fixed normalization. This is Janak's theorem, and it gives
\[
\frac{dE}{dx}=\varepsilon_F(x)-\varepsilon_c(x),\qquad
E_B=\int_0^1[\varepsilon_F(x)-\varepsilon_c(x)]\,dx .
\]
At \(x=0\) the level \(\varepsilon_F\) is common to both sites. Holding the integrand at its initial value therefore gives the initial-state part
\[
\Delta_{\rm init}=-[\varepsilon_{c,s}-\varepsilon_{c,b}].
\]
The remainder, due to the response to the hole, is the final-state part. In Na\(_3\), outer minus inner,
\[
\Delta=0.0171-0.0122=0.0050\ \text{Ha}
\]
with unrounded terms. The eigenvalues alone would overestimate this shift more than threefold. The segregation energy contains both parts, because the electrons respond to the impurity as well.

The integral is also a second road to the binding energies. With three values of \(x\) and Simpson's rule it agrees with the direct values to within 0.002 Ha. The shift it gives is 0.0035 Ha instead of 0.0050 Ha. The sign is confirmed, but even the leading digit is not: the two differ by about 30 % of the direct shift. The coarse quadrature is the main reason, because the difference of the integrands at the two sites is strongly curved: about \(+0.017\) Ha at \(x=0\), \(-0.004\) Ha at \(x=1/2\) and \(+0.016\) Ha at \(x=1\). In a basis with d functions, where the direct shift is 0.0046 Ha, Simpson's rule gives 0.0031 Ha and five values of \(x\) give 0.0043 Ha.

**Q.** Suppose a segregation energy was obtained with the atoms allowed to relax. May I insert it?

**A.** Only with a correction. Let \(\lambda_i\ge0\) be the energy gained when the nuclei relax around the impurity at site \(i\), starting from the host positions. The relaxed segregation energy is
\[
E_{\rm seg}^{\rm rel}=[E_s(Z+1)-\lambda_s]-[E_b(Z+1)-\lambda_b]=E_{\rm seg}-\lambda_s+\lambda_b .
\]
Solving for \(E_{\rm seg}\) and inserting it in the boxed relation gives
\[
\Delta=E_{\rm seg}^{\rm rel}+\lambda_s-\lambda_b+C_s-C_b .
\]
Equal relaxation energies at the two sites cancel. The impurity must also be dilute, since photoemission creates an isolated hole, while impurities at finite concentration interact. And \(E_{\rm seg}\) is an energy, without the entropy of mixing that helps to fix surface composition at finite temperature.

**Q.** When should I distrust the relation altogether?

**A.** First, when screening is incomplete. If the observed final state at site \(i\) lies \(w_i\) above the lowest neutral one, the measured shift contains the extra term \(w_s-w_b\), which no ground-state impurity calculation supplies. In an insulator the argument that an added electron enters at a common Fermi level is itself lost.

Second, when the open core shell couples to the valence electrons. The atom \(Z^*\) has an unpaired core electron, whereas \(Z+1\) has a closed core. Any part of that coupling which differs between the sites belongs to \(C_s-C_b\). Spin-unpolarized calculations leave it out.

Third, when the shift is small. Before trusting a segregation energy as a core-level shift, compare it with \(I_1(Z+1)-I_v(Z^*)\). For the Na 1s hole at this level of theory that scale is 0.0075 Ha, or about 0.2 eV. With spin polarization it becomes about 0.010 or 0.004 Ha, depending on whether the unpaired core and valence spins of the ion are parallel or antiparallel, so it gives only an order of magnitude. A predicted shift well below it is not reliable even in sign unless \(C_s-C_b\) is calculated too.

## Values computed for the example and the checks

```
Linear Na3, outer minus inner site, Na 1s hole against Mg, LDA
spacing: 6.0 bohr
electronic temperature kT: 0.0010 Ha
core ionization energy of free Na: 39.79989 Ha
valence ionization energy of core-ionized Na: 0.28936 Ha
first ionization energy of Mg: 0.29688 Ha
error scale, C of free atom minus C of free ion: 0.00752 Ha
ground-state energy of Na3: -483.70530 Ha
inner site, energy with Mg: -521.23628 Ha
inner site, solution energy of Mg: 0.00876 Ha
inner site, binding energy, direct: 39.51503 Ha
inner site, binding energy, Janak integral: 39.51486 Ha
inner site, binding energy, Z+1 cycle: 39.51177 Ha
inner site, replacement constant C: 77.04601 Ha
outer site, energy with Mg: -521.23472 Ha
outer site, solution energy of Mg: 0.01032 Ha
outer site, binding energy, direct: 39.51998 Ha
outer site, binding energy, Janak integral: 39.51837 Ha
outer site, binding energy, Z+1 cycle: 39.51333 Ha
outer site, replacement constant C: 77.04940 Ha
free neutral atom, replacement constant C: 77.05027 Ha
free ion, replacement constant C: 77.04275 Ha
core-level shift: 0.00495 Ha
core-level shift: 0.135 eV
segregation energy of Mg: 0.00156 Ha
segregation energy of Mg: 0.042 eV
error, shift minus segregation: 0.00339 Ha
error relative to shift: 68.5 %
shift from Janak integrals: 0.00351 Ha
initial-state part of shift: 0.01710 Ha
final-state part of shift: -0.01215 Ha
Detached Na atom minus atom bound in Na2, same level and spacing
energy of Na2 relative to free atoms: -0.04665 Ha
energy of MgNa relative to free atoms: -0.01181 Ha
site in Na2, replacement constant C: 77.04852 Ha
core-level shift: -0.03310 Ha
core-level shift: -0.901 eV
segregation energy of Mg: -0.03484 Ha
segregation energy of Mg: -0.948 eV
error, shift minus segregation: 0.00175 Ha
error relative to shift: 5.3 %
Tight-binding chain, end minus middle, in units of the hopping t
core-hole attraction: 2.0 t
shift at fixed Fermi level, infinite metal: -0.29704 t
50 sites, shift without screening electron: -0.28892 t
50 sites, shift with screening electron: -0.30083 t
50 sites, screening-electron level, end: 0.01847 t
50 sites, screening-electron level, middle: 0.03038 t
200 sites, shift without screening electron: -0.29513 t
200 sites, shift with screening electron: -0.29834 t
200 sites, screening-electron level, end: 0.00463 t
200 sites, screening-electron level, middle: 0.00784 t
800 sites, shift without screening electron: -0.29655 t
800 sites, shift with screening electron: -0.29736 t
800 sites, screening-electron level, end: 0.00116 t
800 sites, screening-electron level, middle: 0.00196 t
```
